# The three-omega slope window of a silicon plate and its first corrections: verification in Python

```python
"""Three-omega slope window for a line heater on a silicon plate.

Result under test: with penetration depth lam = sqrt(D/(2 omega)), the rule
5 b <= lam <= d/5 gives a current-frequency window of about 0.7 to 2.8 kHz,
and inside it the in-phase slope has an error of at most about one per cent
in this model: a line directly on the plate, without an insulating film and
without heat capacity of its own. On a real device these two can change the
slope by amounts comparable to this error or larger.
b: heater half-width, d: plate thickness, D: thermal diffusivity,
f: current frequency, omega = 2 pi f; heat is released at 2 omega.
F = pi * length * conductivity * temperature phasor / power amplitude.
back = +1: insulated back face, -1: fixed temperature, 0: half-space.
"""
import numpy as np
from scipy.special import kve
from scipy.sparse import diags, kron
from scipy.sparse.linalg import spsolve

b = 10e-6
d = 500e-6
D = 0.88e-4          # rough room-temperature value for silicon, m^2/s
kappa = 150.0        # rough room-temperature value for silicon, W/(m K)
power_per_length = 10.0  # chosen amplitude, W/m
separation = 5.0


def depth(f):
    return np.sqrt(D / (4 * np.pi * f))


def frequency(lam, diffusivity=D):
    return diffusivity / (4 * np.pi * lam**2)


def bessel_k(order, z):
    return kve(order, z) * np.exp(-z)


# Quadrature over the distance r between two random points of the strip.
nodes, weights = np.polynomial.legendre.leggauss(60)
t = (nodes + 1) / 2
r = 2 * b * t**3
r_weight = (weights / 2) * 6 * b * t**2 * (2 * b - r) / (2 * b**2)


def reduced_temperature(f, back):
    q = np.exp(1j * np.pi / 4) / depth(f)
    total = np.sum(r_weight * bessel_k(0, q * r))
    if back != 0:
        for n in range(1, 21):
            distance = np.sqrt(r**2 + (2 * n * d)**2)
            total += 2 * back**n * np.sum(r_weight * bessel_k(0, q * distance))
    return total


def log_slope(function, f, back, step=0.01):
    high = function(f * np.exp(step), back).real
    low = function(f * np.exp(-step), back).real
    return (high - low) / (2 * step)


def slope_error(f, back):
    return log_slope(reduced_temperature, f, back) / (-0.5) - 1


# Independent finite-volume solution on the half-plane x >= 0.
heater_cells = 20
hx = [b / heater_cells] * heater_cells
while sum(hx) < 4e-3:
    hx.append(hx[-1] * 1.04)
hx = np.array(hx)
growth, nz = 1.035, 120
z_faces = d * (growth**np.arange(nz + 1) - 1) / (growth**nz - 1)
hz = np.diff(z_faces)


def diffusion_matrix(h, end_conductance=0.0):
    link = 2 / (h[:-1] + h[1:])
    main = np.zeros(len(h))
    main[:-1] += link
    main[1:] += link
    main[-1] += end_conductance
    return diags([-link, main, -link], [-1, 0, 1])


def finite_volume(f, back):
    bottom = 2 / hz[-1] if back == -1 else 0.0
    matrix = (kron(diffusion_matrix(hx), diags(hz))
              + kron(diags(hx), diffusion_matrix(hz, bottom))
              + 1j * (2 * 2 * np.pi * f) / D * kron(diags(hx), diags(hz)))
    flux = 1 / (2 * b)   # unit power per length and unit conductivity
    source = np.zeros((len(hx), nz), dtype=complex)
    source[:heater_cells, 0] = flux * hx[:heater_cells]
    field = spsolve(matrix.tocsc(), source.ravel()).reshape(source.shape)
    surface = field[:heater_cells, 0] + flux * hz[0] / 2
    return np.pi * surface.mean()


f_low = frequency(d / separation)
f_high = frequency(separation * b)

# Heat equation against averaged Bessel functions and images.
# Tolerances reflect grid cells that grow by about four per cent.
# The slopes compared and printed for these cases are central differences
# over +/-0.1 in ln(f), so they differ slightly from the local slopes.
fv_slopes = {}
for name, f, back in [("low", f_low, 1), ("low", f_low, -1),
                      ("high", f_high, 1),
                      ("thin", frequency(d / 1.5), 1),
                      ("thin", frequency(d / 1.5), -1)]:
    exact = reduced_temperature(f, back)
    assert abs(finite_volume(f, back) - exact) < 0.01 * abs(exact)
    numeric = log_slope(finite_volume, f, back, 0.1)
    formula = log_slope(reduced_temperature, f, back, 0.1)
    assert abs(numeric - formula) < 2e-3
    fv_slopes[name, back] = (numeric, formula)
gap_numeric = fv_slopes["low", 1][0] - fv_slopes["low", -1][0]
gap_formula = fv_slopes["low", 1][1] - fv_slopes["low", -1][1]
assert abs(gap_numeric / gap_formula - 1) < 0.08

# Narrow-heater limit, including its constant and its phase.
f_test = frequency(100 * b)
qb = 0.01 * np.exp(1j * np.pi / 4)
limit = -np.log(qb) + 1.5 - np.euler_gamma
assert abs(reduced_temperature(f_test, 0) - limit) < 2e-4

# Leading finite-width slope error; the next order is a few per cent of it.
for ratio, tolerance in [(0.2, 0.05), (0.1, 0.02)]:
    width_formula = -np.pi * ratio**2 / 12
    width_error = slope_error(frequency(b / ratio), 0)
    assert abs(width_error / width_formula - 1) < tolerance

# Leading back-face slope error.
z_back = 2 * d / depth(f_low) * np.exp(1j * np.pi / 4)
back_formula = 2 * (z_back * bessel_k(1, z_back)).real
back_error = (slope_error(f_low, 1) - slope_error(f_low, -1)) / 2
assert abs(back_error / back_formula - 1) < 0.01

# Harmonics of power and voltage, sampled over one current period.
phase = 2 * np.pi * np.arange(64) / 64
I0, R0, alpha, theta = 0.02, 30.0, 0.003, 0.7 - 0.4j
current = I0 * np.cos(phase)
resistance = R0 * (1 + alpha * (theta * np.exp(2j * phase)).real)
power_harmonics = 2 * np.fft.fft(current**2 * R0) / 64
voltage_harmonics = 2 * np.fft.fft(current * resistance) / 64
assert np.isclose(power_harmonics[2], I0**2 * R0 / 2)
assert abs(power_harmonics[1]) < 1e-12
assert np.isclose(voltage_harmonics[3], I0 * R0 * alpha * theta / 2)

# Slope quality throughout the window and outside it.
scan = np.geomspace(f_low, f_high, 41)
largest = {s: max(abs(slope_error(f, s)) for f in scan) for s in (1, -1)}
assert max(largest.values()) < 0.012
assert abs(slope_error(frequency(2 * b), 1)) > 0.04
assert all(abs(slope_error(frequency(d / 2), s)) > 0.1 for s in (1, -1))
fit_ratio = {}
for s in (1, -1):
    in_phase = [reduced_temperature(f, s).real for f in scan]
    fit_ratio[s] = -0.5 / np.polyfit(np.log(scan), in_phase, 1)[0]
    assert abs(fit_ratio[s] - 1) < 0.012
assert 650 < f_low < 750 and 2700 < f_high < 2900

print(f"Heater half-width b: {b*1e6:.0f} um")
print(f"Plate thickness d: {d*1e6:.0f} um")
print(f"Rough silicon diffusivity D: {D*1e4:.2f} cm^2/s")
print(f"Rough silicon conductivity: {kappa:.0f} W/(m K)")
print(f"Chosen power amplitude per length: {power_per_length:.0f} W/m")
print(f"Largest allowed depth d/5: {d/separation*1e6:.0f} um")
print(f"Smallest allowed depth 5b: {separation*b*1e6:.0f} um")
print(f"Lower current frequency: {f_low:.0f} Hz")
print(f"Upper current frequency: {f_high:.0f} Hz")
print(f"Ratio of window ends: {f_high/f_low:.2f}")
print(f"Same window as heating frequency: {2*f_low:.0f} to {2*f_high:.0f} Hz")
for factor in (0.9, 1.1):
    lo = frequency(d / separation, factor * D)
    hi = frequency(separation * b, factor * D)
    print(f"Window for {factor:.1f} D: {lo:.0f} to {hi:.0f} Hz")
lo = frequency(d / separation / np.sqrt(2))
hi = frequency(separation * b / np.sqrt(2))
print(f"Window if decay length sqrt(2)*lam is used: {lo:.0f} to {hi:.0f} Hz")
print("Relative slope errors (insulated back; fixed-temperature back):")
for lam in (d / 2, d / 5, np.sqrt(d * b), 5 * b, 2 * b):
    f = frequency(lam)
    print(f"  lam {lam*1e6:.1f} um, f {f:.0f} Hz: "
          f"{100*slope_error(f, 1):+.2f} %; {100*slope_error(f, -1):+.2f} %")
print(f"Width-error formula at lam=5b: {-100*np.pi*0.2**2/12:+.2f} %")
print(f"Width error at lam=5b, half-space: {100*slope_error(f_high, 0):+.2f} %")
print(f"Back-error formula at lam=d/5, insulated: {100*back_formula:+.2f} %")
print(f"Largest window error, insulated: {100*largest[1]:.2f} %")
print(f"Largest window error, fixed temperature: {100*largest[-1]:.2f} %")
print(f"Fitted/true conductivity, insulated: {fit_ratio[1]:.4f}")
print(f"Fitted/true conductivity, fixed temperature: {fit_ratio[-1]:.4f}")
for name in ("low", "high", "thin"):
    numeric, formula = fv_slopes[name, 1]
    print(f"Slope of F, {name} case, insulated: "
          f"grid {numeric:.4f}, formula {formula:.4f}")
ideal_slope = -power_per_length / (2 * np.pi * kappa)
change = ideal_slope * np.log(f_high / f_low)
print(f"Ideal in-phase slope per unit ln(f): {ideal_slope*1e3:.2f} mK")
print(f"Ideal in-phase change across window: {change*1e3:.2f} mK")
print("ALL CHECKS PASSED")
```

It prints:

```
Heater half-width b: 10 um
Plate thickness d: 500 um
Rough silicon diffusivity D: 0.88 cm^2/s
Rough silicon conductivity: 150 W/(m K)
Chosen power amplitude per length: 10 W/m
Largest allowed depth d/5: 100 um
Smallest allowed depth 5b: 50 um
Lower current frequency: 700 Hz
Upper current frequency: 2801 Hz
Ratio of window ends: 4.00
Same window as heating frequency: 1401 to 5602 Hz
Window for 0.9 D: 630 to 2521 Hz
Window for 1.1 D: 770 to 3081 Hz
Window if decay length sqrt(2)*lam is used: 1401 to 5602 Hz
Relative slope errors (insulated back; fixed-temperature back):
  lam 250.0 um, f 112 Hz: -23.86 %; +26.59 %
  lam 100.0 um, f 700 Hz: +0.37 %; -0.89 %
  lam 70.7 um, f 1401 Hz: -0.56 %; -0.47 %
  lam 50.0 um, f 2801 Hz: -1.02 %; -1.02 %
  lam 20.0 um, f 17507 Hz: -5.82 %; -5.82 %
Width-error formula at lam=5b: -1.05 %
Width error at lam=5b, half-space: -1.02 %
Back-error formula at lam=d/5, insulated: +0.63 %
Largest window error, insulated: 1.02 %
Largest window error, fixed temperature: 1.02 %
Fitted/true conductivity, insulated: 1.0055
Fitted/true conductivity, fixed temperature: 1.0054
Slope of F, low case, insulated: grid -0.5020, formula -0.5019
Slope of F, high case, insulated: grid -0.4950, formula -0.4949
Slope of F, thin case, insulated: grid -0.4082, formula -0.4081
Ideal in-phase slope per unit ln(f): -10.61 mK
Ideal in-phase change across window: -14.71 mK
ALL CHECKS PASSED
```
